# Cubic helix coupling and what stabilizes a skyrmion lattice: a program that tests the result

```python
"""
Result under test: in a chiral magnet with uniform magnetization m, the quartic
Landau term <M^4> contains the cubic helix coupling
    9 A1 A2 A3 (m.n) cos(Phi)
for three helices with Q1+Q2+Q3=0 (amplitudes A_i, plane normal n, phase sum Phi).
It favours a skyrmion lattice, but in a bulk (periodic) sample without anisotropy
the cone stays lower in mean field; an easy-axis anisotropy can reverse the order.
All energies compared here are bulk ones. In a film with free surfaces the lattice
can also twist near the surfaces, which can put it below the cone even at kappa=0.

Dimensionless functional (length 1/Q, magnetization M0, energy density eps):
    f = <(1+t)M^2 + |grad M|^2 + 2 M.curl M + M^4 - b Mz - kappa Mz^2>
t: distance from ordering, b: internal field, kappa: easy-axis anisotropy.
N = <S^2> is the intensity of the modulated part S = M - m.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, brentq, minimize_scalar

rng = np.random.default_rng(7)
Z = np.array([0.0, 0.0, 1.0])
ROOT3 = np.sqrt(3.0)
TRIAD = np.array([[1.0, 0.0, 0.0],
                  [-0.5, ROOT3 / 2, 0.0],
                  [-0.5, -ROOT3 / 2, 0.0]])


def helices(directions, amplitudes, angles):
    """Sum of circular helices whose wavevectors lie in the xy plane."""
    field = 0.0
    for q, a, th in zip(directions, amplitudes, angles):
        side = np.cross(q, Z)
        field = field + a * (Z[:, None, None] * np.cos(th)
                             + side[:, None, None] * np.sin(th))
    return field


def triad_angles(n, phases):
    g = 2 * np.pi * np.arange(n) / n
    a, b = np.meshgrid(g, g, indexing="ij")
    return [a + phases[0], b + phases[1], -a - b + phases[2]]


def lattice_field(m_vec, amplitudes, phases, n=15):
    s = helices(TRIAD, amplitudes, triad_angles(n, phases))
    return s + np.asarray(m_vec, float)[:, None, None]


def quartic(field):
    return np.mean(np.sum(field**2, axis=0)**2)


PHASES = (0.3, 0.5, np.pi - 0.8)      # phase sum pi

# ---- gradient spectrum: lowest value -1, reached at k = 1
lowest = []
for k in np.linspace(0.0, 3.0, 301):
    kv = k * np.array([2.0, -1.0, 2.0]) / 3
    cross = np.array([[0, -kv[2], kv[1]], [kv[2], 0, -kv[0]],
                      [-kv[1], kv[0], 0]])
    lowest.append(np.linalg.eigvalsh(k**2 * np.eye(3) + 2j * cross)[0])
assert abs(min(lowest) + 1) < 1e-10 and np.argmin(lowest) == 100

# ---- complete quartic formula: unequal amplitudes, any phase, tilted m
for _ in range(30):
    amp = rng.uniform(0.2, 1.0, 3)
    ph = rng.uniform(0, 2 * np.pi, 3)
    mv = rng.normal(size=3)
    m2, inten = mv @ mv, np.sum(amp**2)
    projected = np.sum(amp**2 * (m2 - (TRIAD @ mv)**2)) / 2
    pairs = (amp[0]*amp[1])**2 + (amp[1]*amp[2])**2 + (amp[2]*amp[0])**2
    cubic = 9 * np.prod(amp) * mv[2] * np.cos(np.sum(ph))
    formula = (m2**2 + 2*m2*inten + 4*projected + inten**2
               + 1.25*pairs + cubic)
    assert abs(quartic(lattice_field(mv, amp, ph)) - formula) < 1e-10

# ---- cubic average for a closed and for an open triad of unit wavevectors
s_closed = lattice_field([0, 0, 0], [1, 1, 1], PHASES)
cubic_closed = 4 * np.mean(s_closed[2] * np.sum(s_closed**2, axis=0))
g = 2 * np.pi * np.arange(64) / 64
gx, gy = np.meshgrid(g, g, indexing="ij")
open_dirs = np.array([[1, 0, 0], [0, 1, 0], [-0.6, -0.8, 0]])
open_angles = [5 * (q[0]*gx + q[1]*gy) + p for q, p in zip(open_dirs, PHASES)]
s_open = helices(open_dirs, [1, 1, 1], open_angles)
cubic_open = 4 * np.mean(s_open[2] * np.sum(s_open**2, axis=0))
assert abs(cubic_closed + 9) < 1e-10 and abs(cubic_open) < 1e-10


# ---- plane stays perpendicular to m only when A > 2m/3
def best_tilt(m):
    betas = np.linspace(0, np.pi, 721)
    e = [quartic(lattice_field([m*np.sin(x), 0, m*np.cos(x)],
                               [1, 1, 1], PHASES, 9)) for x in betas]
    return betas[int(np.argmin(e))]


tilt_below, tilt_above = best_tilt(1.4), best_tilt(1.6)
assert tilt_below == 0 and tilt_above > 0.1


# ---- lattice against one helix with Q perpendicular to m, equal m and N
def lattice_minus_helix(m):
    one = lattice_field([0, 0, m], [ROOT3, 0, 0], PHASES)
    return quartic(lattice_field([0, 0, m], [1, 1, 1], PHASES)) - quartic(one)


m_cross = brentq(lattice_minus_helix, 0.1, 1.0)
assert abs(m_cross - 5 / 12) < 1e-9


# ---- lattice against cone at equal m and N = 1 (no anisotropy)
def lattice_minus_cone(m):
    lat = quartic(lattice_field([0, 0, m], [1/ROOT3]*3, PHASES))
    z = 2 * np.pi * np.arange(16) / 16
    cone = np.array([np.cos(z), np.sin(z), m + 0*z])
    # the triad has the same gradient energy; only the quartic part differs
    return lat - np.mean(np.sum(cone**2, axis=0)**2)


closest = minimize_scalar(lattice_minus_cone, bounds=(0, 2), method="bounded",
                          options={"xatol": 1e-9})
assert abs(closest.fun - 1/24) < 1e-10 and abs(closest.x - ROOT3/4) < 1e-5
field_ratio = closest.x / np.sqrt(1 + closest.x**2)
assert abs(field_ratio - np.sqrt(3/19)) < 1e-5


# ---- topological charge from solid angles of spin triangles
def charge(field):
    n = field / np.sqrt(np.sum(field**2, axis=0))
    r = np.roll(n, -1, axis=1)
    u = np.roll(n, -1, axis=2)
    d = np.roll(r, -1, axis=2)
    total = 0.0
    for a, b, c in ((n, r, d), (n, d, u)):
        triple = np.sum(a * np.cross(b, c, axis=0), axis=0)
        den = 1 + np.sum(a*b + b*c + c*a, axis=0)
        total += np.sum(2 * np.arctan2(triple, den))
    return total / (4 * np.pi)


charge_in = charge(lattice_field([0, 0, 0.75], [1, 1, 1], PHASES, 61))
charge_out = charge(lattice_field([0, 0, 3.2], [1, 1, 1], PHASES, 61))
assert abs(charge_in + 1) < 1e-8 and abs(charge_out) < 1e-8


# ---- full functional on a periodic cell; q scales all wavevectors
def wavevectors(shape):
    h = np.fft.fftfreq(shape[0]) * shape[0]
    k = np.fft.fftfreq(shape[1]) * shape[1]
    h, k = np.meshgrid(h, k, indexing="ij")
    return h - 0.5*k, ROOT3/2*k


def functional(field, q, t, b, kappa):
    kx, ky = wavevectors(field.shape[1:])
    fk = np.fft.fft2(field, axes=(1, 2))
    curl_k = np.array([1j*ky*fk[2], -1j*kx*fk[2], 1j*kx*fk[1] - 1j*ky*fk[0]])
    curl = np.fft.ifft2(curl_k, axes=(1, 2)).real
    lap = np.fft.ifft2(-(kx**2 + ky**2)*fk, axes=(1, 2)).real
    size2 = np.sum(field**2, axis=0)
    exch = -np.mean(np.sum(field*lap, axis=0))
    twist = 2*np.mean(np.sum(field*curl, axis=0))
    value = (q*q*exch + q*twist
             + np.mean((1+t)*size2 + size2**2 - b*field[2] - kappa*field[2]**2))
    grad = 2*(1+t)*field - 2*q*q*lap + 4*q*curl + 4*size2*field
    grad[2] -= b + 2*kappa*field[2]
    return value, grad, 2*q*exch + twist


def relax(start, t, b, kappa):
    shape, npts = start.shape, start[0].size

    def objective(x):
        v, gr, gq = functional(x[:-1].reshape(shape), x[-1], t, b, kappa)
        return v*npts, np.append(gr.ravel(), gq*npts)

    res = minimize(objective, np.append(start.ravel(), 1.0), jac=True,
                   method="L-BFGS-B",
                   options={"maxiter": 3000, "maxfun": 4000,
                            "ftol": 1e-14, "gtol": 1e-7})
    return res.fun/npts, res.x[:-1].reshape(shape), res.x[-1]


# ---- closed-form energies of circular-helix trial states
def lattice_trial(p, t, b, kappa):
    m, a = p
    return ((1+t-kappa)*m**2 + 3*(t-kappa/2)*a**2 + m**4 + 12*m**2*a**2
            + 12.75*a**4 - 9*m*a**3 - b*m)


def helix_trial(p, t, b, kappa):
    m, a = p
    return ((1+t-kappa)*m**2 + (t-kappa/2)*a**2 + m**4 + 4*m**2*a**2
            + a**4 - b*m)


def cone_energy(t, b, kappa):
    assert (b/(2*(1-kappa)))**2 <= -t/2      # below saturation
    return -t**2/4 - b**2/(4*(1-kappa))


for _ in range(10):
    m, a, t_, b_, k_ = rng.uniform(0.1, 1.0, 5)
    lat = lattice_field([0, 0, m], [a]*3, PHASES)
    one = lattice_field([0, 0, m], [a, 0, 0], PHASES)
    assert abs(functional(lat, 1, -t_, b_, k_)[0]
               - lattice_trial((m, a), -t_, b_, k_)) < 1e-10
    assert abs(functional(one, 1, -t_, b_, k_)[0]
               - helix_trial((m, a), -t_, b_, k_)) < 1e-10


def cone_by_quadrature(p, t, b, kappa):
    """Cone along z with free m, amplitude and wavenumber."""
    m, a, q = p
    phase = 2*np.pi*np.arange(16)/16
    mx, my = a*np.cos(phase), a*np.sin(phase)
    k = 1j*np.fft.fftfreq(16)*16
    dx = q*np.fft.ifft(k*np.fft.fft(mx)).real
    dy = q*np.fft.ifft(k*np.fft.fft(my)).real
    s2 = mx**2 + my**2 + m**2
    return np.mean((1+t)*s2 + dx**2 + dy**2 + 2*(my*dx - mx*dy)
                   + s2**2 - b*m - kappa*m**2)


cone_num = minimize(cone_by_quadrature, [0.3, 0.6, 0.8], args=(-1, 0.5, 0.1))
assert abs(cone_num.fun - cone_energy(-1, 0.5, 0.1)) < 1e-7

# ---- lower bound without anisotropy, for random periodic textures
for _ in range(100):
    tex = lattice_field(rng.normal(size=3), rng.normal(size=3),
                        rng.uniform(0, 6, 3))
    tex = tex + 0.2*rng.normal()*np.roll(tex**2, 1, axis=0)
    mean = tex.mean(axis=(1, 2))
    m2 = mean @ mean
    inten = np.mean(np.sum(tex**2, axis=0)) - m2
    bound = -0*m2 - inten + (m2+inten)**2 - 0.5*mean[2]     # t = -1
    assert functional(tex, 1, -1, 0.5, 0)[0] >= bound - 1e-10

# ---- trial texture has no magnetic volume charge
kx, ky = wavevectors((15, 15))
fk = np.fft.fft2(lattice_field([0, 0, 0.3], [0.4]*3, PHASES), axes=(1, 2))
assert np.max(np.abs(kx*fk[0] + ky*fk[1])) < 1e-10

# ================= worked example =================
pitch, temperature, thickness = 20e-9, 28.0, 200e-9
local_mag, critical_field, field_T = 60e3, 0.4, 0.16
t, kappa = -1.0, 0.1
Q = 2*np.pi/pitch
M0 = local_mag/np.sqrt(-t/2)
field_unit = critical_field/(2*np.sqrt(-t/2))
eps = field_unit*M0
b = field_T/field_unit
kT = const.k*temperature


def best(trial, b_, kappa_):
    runs = [minimize(trial, s, args=(t, b_, kappa_))
            for s in ((0.1, 0.6), (0.3, 0.35), (0.5, 0.2))]
    return min(runs, key=lambda r: r.fun)


trial = best(lattice_trial, b, kappa)
m_tr, a_tr = np.abs(trial.x)
b_low = brentq(lambda x: best(lattice_trial, x, kappa).fun
               - best(helix_trial, x, kappa).fun, 0.1, 0.55, xtol=1e-6)
b_high = brentq(lambda x: best(lattice_trial, x, kappa).fun
                - cone_energy(t, x, kappa), 0.55, 1.1, xtol=1e-6)
kappa_min = brentq(lambda x: best(lattice_trial, b, x).fun
                   - cone_energy(t, b, x), 0.0, 0.1, xtol=1e-7)
assert a_tr > 2*m_tr/3 and m_tr > 5*a_tr/12


def relaxed_pair(t_, b_, kappa_, n=15):
    lat = relax(lattice_field([0, 0, 0.3], [0.37]*3, PHASES, n), t_, b_, kappa_)
    start = lattice_field([0, 0, 0.1], [0.65, 0, 0], PHASES, n)[:, :, :1]
    return lat, relax(start, t_, b_, kappa_)


(lat_e, lat_f, lat_q), (hel_e, _, _) = relaxed_pair(t, b, kappa, 21)
coarse = relaxed_pair(t, b, kappa, 15)[0][0]
cone_e = cone_energy(t, b, kappa)
uniform_e = minimize_scalar(lambda m: (1+t-kappa)*m**2 + m**4 - b*m,
                            bounds=(0, 2), method="bounded").fun
assert abs(coarse - lat_e) < 1e-5
assert lat_e <= trial.fun + 1e-8
assert lat_e < min(hel_e, cone_e, uniform_e)
relaxed_charge = charge(lat_f)
assert abs(relaxed_charge + 1) < 1e-6

# in bulk without anisotropy the relaxed lattice stays above the cone
gap_free = relaxed_pair(t, b, 0.0)[0][0] - cone_energy(t, b, 0.0)
assert gap_free > 0
deep_b = field_ratio*2*np.sqrt(2.5)
assert relaxed_pair(-5.0, deep_b, 0.0)[0][0] > cone_energy(-5.0, deep_b, 0.0)
# outside the window the competitors win
low_lat, low_hel = relaxed_pair(t, 0.2, kappa)
assert low_hel[0] <= low_lat[0] + 1e-6
assert cone_energy(t, 1.0, kappa) < relaxed_pair(t, 1.0, kappa)[0][0]

# share of modulated intensity outside the six first-order wavevectors
power = np.sum(np.abs(np.fft.fft2(lat_f, axes=(1, 2)))**2, axis=0)
first = sum(power[i, j] for i, j in
            ((1, 0), (-1, 0), (0, 1), (0, -1), (1, 1), (-1, -1)))
harmonic_share = 1 - first/(power.sum() - power[0, 0])
m_rel = lat_f[2].mean()

spacing = 4*np.pi/(ROOT3*lat_q*Q)
cell_volume = ROOT3/2*spacing**2*pitch
gain = (cone_e - lat_e)*eps
demag_field = const.mu_0*m_rel*M0
# stray-field cost of an untwisted lattice; the surface twist is not computed here:
# it lowers the lattice energy by about 140 J/m3 in this film and halves this cost
surface = 6*const.mu_0*(a_tr*M0)**2/(8*Q)/thickness
thermal = 0.5*kT*3*Q**3/(6*np.pi**2)

print(f"cubic term, closed triad, A=m=1, Phi=pi: {cubic_closed:.4f} (dimensionless)")
print(f"cubic term, open triad, A=m=1: {abs(cubic_open):.4f} (dimensionless)")
print(f"best tilt at m=1.4A: {np.degrees(tilt_below):.1f} deg")
print(f"best tilt at m=1.6A: {np.degrees(tilt_above):.1f} deg")
print(f"m/A where lattice equals in-plane helix: {m_cross:.5f}")
print(f"least lattice-cone gap / N^2, kappa=0: {closest.fun:.5f}")
print(f"m/sqrt(N) at least gap: {closest.x:.4f}")
print(f"cone field b/b_c2 at least gap: {field_ratio:.4f}")
print(f"topological charge, m=0.75A: {charge_in:.3f}")
print(f"topological charge, m=3.2A: {abs(charge_out):.3f}")
print(f"input pitch: {pitch*1e9:.0f} nm")
print(f"input temperature: {temperature:.0f} K")
print(f"input film thickness: {thickness*1e9:.0f} nm")
print(f"input local magnetization: {local_mag/1e3:.0f} kA/m")
print(f"input critical field at kappa=0: {critical_field:.2f} T")
print(f"input internal field: {field_T:.2f} T")
print(f"input t: {t:.1f}; input kappa: {kappa:.2f} (dimensionless)")
print(f"wavenumber Q: {Q*1e-9:.4f} 1/nm")
print(f"magnetization unit M0: {M0/1e3:.2f} kA/m")
print(f"field unit: {field_unit:.4f} T")
print(f"energy density unit eps: {eps/1e3:.2f} kJ/m3")
print(f"reduced field b: {b:.4f}")
print(f"trial lattice m: {m_tr:.4f} M0")
print(f"trial lattice A: {a_tr:.4f} M0")
print(f"trial lattice energy: {trial.fun:.5f} eps")
print(f"trial core Mz = m-3A: {(m_tr-3*a_tr)*M0/1e3:.1f} kA/m")
print(f"trial cubic energy -9mA^3: {-9*m_tr*a_tr**3:.5f} eps")
print(f"least kappa for lattice below cone (trial): {kappa_min:.4f}")
print(f"estimate N/12 from trial: {3*a_tr**2/12:.4f}")
print(f"window lower internal field (trial): {b_low*field_unit:.3f} T")
print(f"window upper internal field (trial): {b_high*field_unit:.3f} T")
print(f"relaxed lattice energy: {lat_e:.5f} eps")
print(f"relaxed in-plane helix energy: {hel_e:.5f} eps")
print(f"cone energy: {cone_e:.5f} eps")
print(f"uniform state energy: {uniform_e:.5f} eps")
print(f"relaxed lattice minus cone at kappa=0: {gap_free:.5f} eps")
print(f"relaxed lattice mean magnetization: {m_rel*M0/1e3:.2f} kA/m")
print(f"relaxed lattice wavenumber / Q: {lat_q:.4f}")
print(f"relaxed lattice topological charge: {relaxed_charge:.3f}")
print(f"higher-harmonic share of intensity: {100*harmonic_share:.2f} %")
print(f"skyrmion spacing: {spacing*1e9:.2f} nm")
print(f"lattice advantage over cone: {gain:.1f} J/m3")
print(f"advantage per skyrmion and pitch length: {gain*cell_volume/const.e*1e3:.2f} meV")
print(f"same advantage / kT: {gain*cell_volume/kT:.2f}")
print(f"neglected: film demagnetizing field: {demag_field*1e3:.1f} mT")
print(f"applied field needed: {(field_T+demag_field)*1e3:.1f} mT")
print(f"neglected: surface stray-field energy (no surface twist): {surface:.1f} J/m3")
print(f"neglected: kT/2 per mode with k<Q: {thermal:.1f} J/m3")
print("checks complete")
```

It prints:

```
cubic term, closed triad, A=m=1, Phi=pi: -9.0000 (dimensionless)
cubic term, open triad, A=m=1: 0.0000 (dimensionless)
best tilt at m=1.4A: 0.0 deg
best tilt at m=1.6A: 20.2 deg
m/A where lattice equals in-plane helix: 0.41667
least lattice-cone gap / N^2, kappa=0: 0.04167
m/sqrt(N) at least gap: 0.4330
cone field b/b_c2 at least gap: 0.3974
topological charge, m=0.75A: -1.000
topological charge, m=3.2A: 0.000
input pitch: 20 nm
input temperature: 28 K
input film thickness: 200 nm
input local magnetization: 60 kA/m
input critical field at kappa=0: 0.40 T
input internal field: 0.16 T
input t: -1.0; input kappa: 0.10 (dimensionless)
wavenumber Q: 0.3142 1/nm
magnetization unit M0: 84.85 kA/m
field unit: 0.2828 T
energy density unit eps: 24.00 kJ/m3
reduced field b: 0.5657
trial lattice m: 0.2949 M0
trial lattice A: 0.3759 M0
trial lattice energy: -0.35200 eps
trial core Mz = m-3A: -70.7 kA/m
trial cubic energy -9mA^3: -0.14096 eps
least kappa for lattice below cone (trial): 0.0350
estimate N/12 from trial: 0.0353
window lower internal field (trial): 0.093 T
window upper internal field (trial): 0.227 T
relaxed lattice energy: -0.35594 eps
relaxed in-plane helix energy: -0.33193 eps
cone energy: -0.33889 eps
uniform state energy: -0.24989 eps
relaxed lattice minus cone at kappa=0: 0.00332 eps
relaxed lattice mean magnetization: 25.41 kA/m
relaxed lattice wavenumber / Q: 0.9926
relaxed lattice topological charge: -1.000
higher-harmonic share of intensity: 0.37 %
skyrmion spacing: 23.27 nm
lattice advantage over cone: 409.1 J/m3
advantage per skyrmion and pitch length: 23.94 meV
same advantage / kT: 9.92
neglected: film demagnetizing field: 31.9 mT
applied field needed: 191.9 mT
neglected: surface stray-field energy (no surface twist): 15.3 J/m3
neglected: kT/2 per mode with k<Q: 303.6 J/m3
checks complete
```
